# Basal-Slip Schmid Factor of a Semipolar (20-21) Wurtzite Film

## Problem

A wurtzite film grows with $(20\bar21)$ as its surface plane. Its axial ratio is $r=c/a=1.626$, and it carries an equibiaxial stress $\sigma$ in the film plane. Slip takes place on the basal plane $(0001)$ with the perfect Burgers vectors $\tfrac13\langle11\bar20\rangle$.

Show that the largest Schmid factor $m=|\tau/\sigma|$ is about 0.215, where $\tau$ is the shear stress resolved on the basal plane along the slip direction.

**Variation 1.** The stresses along the two in-plane symmetry directions differ. Which of them drives basal slip, and how large is the shear in a coherent In$_{0.06}$Ga$_{0.94}$N film on GaN?

**Variation 2.** Estimate the thickness above which basal slip can end the coherency of that film.

Tensile stress is counted positive. Hats and the letters $n$, $p$, $e_1$, $e_2$ denote unit vectors.

## Hints

1. The normal of a lattice plane is parallel to its reciprocal-lattice vector. Find the angle $\theta$ between the normal $n$ and the $c$ axis.
2. A film with a free surface has no traction on planes parallel to that surface. Which tensor is isotropic in the film plane and gives zero when applied to $n$?
3. The slip direction is perpendicular to the slip-plane normal, so an isotropic stress adds nothing to $\tau$.
4. Find the angles between the three slip directions and the projection of $n$ on the basal plane.

## Full solution

**The surface normal.** Take the lattice vectors

$$a_1=a(1,0,0),\quad a_2=a\left(-\tfrac12,\tfrac{\sqrt3}{2},0\right),\quad a_3=c(0,0,1).$$

The reciprocal vectors, defined by $b_i\cdot a_j=\delta_{ij}$, include

$$b_1=\frac1a\left(1,\frac1{\sqrt3},0\right),\qquad b_3=\frac1c(0,0,1).$$

Indeed $b_1\cdot a_1=1$ and $b_1\cdot a_2=-\tfrac12+\tfrac12=0$. In the four-index symbol $(hkil)$ the third index is redundant, $i=-(h+k)$, so $(20\bar21)$ means $h=2$, $k=0$, $l=1$. The normal is parallel to

$$2b_1+b_3=\left(\frac2a,\frac{2}{\sqrt3\,a},\frac1c\right).$$

The length of its basal part is $\frac2a\sqrt{1+\frac13}=\frac{4}{\sqrt3\,a}$. Dividing by the axial part $1/c$ gives

$$\tan\theta=\frac{4r}{\sqrt3}=3.755,\qquad \theta=75.09^\circ .$$

The basal part points along $p=\left(\tfrac{\sqrt3}{2},\tfrac12,0\right)$, which lies $30^\circ$ from $a_1$. Hence

$$n=\sin\theta\,p+\cos\theta\,\hat c .$$

**The stress tensor.** An equibiaxial stress acts equally along all directions in the film plane and leaves the surface free:

$$\sigma_{ij}=\sigma(\delta_{ij}-n_in_j).$$

Applied to $n$ it gives $\sigma(n-n)=0$, and applied to any in-plane vector $v$ it gives $\sigma v$, as required.

**The resolved shear.** The traction on the basal plane is the stress tensor applied to $\hat c$. Its component along the slip direction $\hat b$ is

$$\tau=\hat b\cdot\boldsymbol\sigma\cdot\hat c
=\sigma\left[\hat b\cdot\hat c-(\hat b\cdot n)(n\cdot\hat c)\right].$$

The first term vanishes because $\hat b$ lies in the basal plane. Let $\phi$ be the angle between $\hat b$ and $p$. Then $\hat b\cdot n=\sin\theta\cos\phi$ and $n\cdot\hat c=\cos\theta$, so

$$\tau=-\sigma\sin\theta\cos\theta\cos\phi .$$

This is also the shear produced by a uniaxial stress $-\sigma$ along $n$, because the two stress states differ by the isotropic stress $\sigma\delta_{ij}$. The sign of $\tau$ sets the sense of slip; the Schmid factor is the magnitude

$$m=\sin\theta\cos\theta\,|\cos\phi| .$$

**The slip directions.** The shortest lattice vectors in the basal plane are, up to sign, $a_1$, $a_2$ and $a_1+a_2$. Measured from the $x$ axis they lie at $0^\circ$, $120^\circ$ and $60^\circ$, while $p$ lies at $30^\circ$. The angles $\phi$ are therefore $30^\circ$, $90^\circ$ and $30^\circ$. Two slip directions share the largest factor and the third has none:

$$m_{\max}=\frac{\sqrt3}{2}\sin\theta\cos\theta .$$

**Elimination of the angle.** Put $t=\tan\theta$. Dividing $\sin\theta\cos\theta$ by $\cos^2\theta+\sin^2\theta=1$, and then numerator and denominator by $\cos^2\theta$, gives

$$\sin\theta\cos\theta=\frac{t}{1+t^2}.$$

With $t=4r/\sqrt3$,

$$m_{\max}=\frac{\sqrt3}{2}\,\frac{4r/\sqrt3}{1+16r^2/3}
=\frac{2r}{1+16r^2/3}=\frac{6r}{16r^2+3}.$$

For $r=1.626$,

$$m_{\max}=\frac{9.756}{42.302+3}=0.2154,$$

which is the stated 0.215.

**Reading the result.** Since $m_{\max}=\frac{\sqrt3}{4}\sin2\theta$ for any surface tilted from $c$ towards $p$, the factor is greatest at $\theta=45^\circ$ and vanishes at $0^\circ$ and $90^\circ$. On a $c$-plane film the slip plane is parallel to the surface and carries no traction. On an $m$-plane film the slip-plane normal lies in the film plane, which is a principal direction of the stress, so the traction on the slip plane is purely normal. In both limits this stress cannot drive basal slip. The $(20\bar21)$ surface is only about $15^\circ$ from the second limit, which is why its factor is modest.

The dependence on the axial ratio follows from the logarithmic derivative:

$$\frac{d\ln m_{\max}}{d\ln r}=1-\frac{32r^2}{16r^2+3}=\frac{3-16r^2}{3+16r^2}\approx-0.87 .$$

A larger $c/a$ turns the normal further from the $c$ axis and lowers the factor. It is 0.2184 at $r=1.600$ and 0.2146 at the ideal ratio $\sqrt{8/3}$.

The restriction to perfect Burgers vectors matters. A Shockley partial with its Burgers vector along $p$ has $\phi=0$ and the factor $\sin\theta\cos\theta=0.2487$. The value 0.215 does not apply to partials that move separately.

## Variation 1: unequal stresses in a coherent film

**Which stress acts.** Let $e_1$ be the in-plane $a$ direction, parallel to $a_2$. It is perpendicular to both $p$ and $\hat c$. The other in-plane direction is the normalised projection of $\hat c$:

$$\hat c-\cos\theta\,n=\sin\theta(\sin\theta\,\hat c-\cos\theta\,p)
\quad\Rightarrow\quad e_2=\sin\theta\,\hat c-\cos\theta\,p .$$

In linear elasticity a wurtzite crystal is isotropic about $c$. The plane containing $\hat c$ and $n$ is then a mirror plane of the elastic problem, and the principal stresses lie along $e_1$ and $e_2$:

$$\boldsymbol\sigma=\sigma_1e_1e_1+\sigma_2e_2e_2 .$$

Because $\hat c\cdot e_1=0$, the stress $\sigma_1$ drops out. With $\hat c\cdot e_2=\sin\theta$ and $\hat b\cdot e_2=-\cos\theta\cos\phi$,

$$\tau=-\sigma_2\sin\theta\cos\theta\cos\phi,\qquad |\tau|_{\max}=m_{\max}|\sigma_2| .$$

The factor 0.215 survives unequal stresses, provided that the shear is referred to the stress along the projected $c$ axis.

**The coherent strain.** Take rough typical lattice parameters: $a=0.3189$ nm and $c=1.626\,a=0.51853$ nm for GaN, $a=0.3545$ nm and $c=0.5703$ nm for InN. Linear interpolation to 6 % indium gives a relaxed film with $a=0.32104$ nm and $c=0.52164$ nm. The film lattice is the larger one, so fitting it onto that of GaN requires compressive strains:

$$\varepsilon_a=\frac{a_{\rm GaN}-a_{\rm film}}{a_{\rm film}}=-0.665\,\%,\qquad
\varepsilon_c=\frac{c_{\rm GaN}-c_{\rm film}}{c_{\rm film}}=-0.595\,\% .$$

The film may still relax by a displacement $u=g\,(n\cdot x)$. This varies only along $n$, so it leaves the interface coherent. By symmetry $g=g_p\,p+g_c\,\hat c$. Write $s=\sin\theta$ and $k_\theta=\cos\theta$. The strains in the $p$–$c$ plane become

$$\varepsilon_{pp}=\varepsilon_a+sg_p,\quad \varepsilon_{cc}=\varepsilon_c+k_\theta g_c,\quad 2\varepsilon_{pc}=k_\theta g_p+sg_c .$$

Hooke's law gives

$$\sigma_{pp}=C_{12}\varepsilon_a+C_{11}\varepsilon_{pp}+C_{13}\varepsilon_{cc},$$
$$\sigma_{cc}=C_{13}(\varepsilon_a+\varepsilon_{pp})+C_{33}\varepsilon_{cc},\qquad \sigma_{pc}=2C_{44}\varepsilon_{pc}.$$

The free surface requires $s\sigma_{pp}+k_\theta\sigma_{pc}=0$ and $s\sigma_{pc}+k_\theta\sigma_{cc}=0$. Inserting the strains and collecting $g_p$ and $g_c$,

$$(C_{11}s^2+C_{44}k_\theta^2)g_p+(C_{13}+C_{44})sk_\theta g_c=-s[(C_{11}+C_{12})\varepsilon_a+C_{13}\varepsilon_c],$$
$$(C_{13}+C_{44})sk_\theta g_p+(C_{44}s^2+C_{33}k_\theta^2)g_c=-k_\theta[2C_{13}\varepsilon_a+C_{33}\varepsilon_c].$$

The interpolated rough stiffnesses are $C_{11}=380.0$, $C_{12}=143.2$, $C_{13}=105.2$, $C_{33}=387.6$ and $C_{44}=101.6$ GPa. In GPa the equations read

$$361.5\,g_p+51.4\,g_c=3.969,\qquad 51.4\,g_p+120.5\,g_c=0.954,$$

with the solution $g_p=0.0105$ and $g_c=0.0034$. The stress along $e_1$ is

$$\sigma_1=C_{11}\varepsilon_a+C_{12}\varepsilon_{pp}+C_{13}\varepsilon_{cc}=-2.56\ \text{GPa}.$$

From $\boldsymbol\sigma=\sigma_1e_1e_1+\sigma_2e_2e_2$ one reads $\sigma_{pc}=-\sigma_2sk_\theta$. Since $\sigma_{pc}=0.612$ GPa,

$$\sigma_2=-\frac{0.612}{0.2487}=-2.46\ \text{GPa},\qquad
|\tau|_{\max}=0.2154\times2.461=0.530\ \text{GPa}.$$

An equibiaxial model with the mean stress $-2.51$ GPa would give 0.541 GPa. The true inequality of the stresses lowers that by 2.0 %.

**Other corrections.** Each is evaluated separately and is relative to 0.530 GPa unless stated otherwise.

- The displacement $g$ tilts the film's basal planes by $0.19^\circ$ and distorts its slip vectors. With the stress held fixed, the shear falls by 0.9 %. The stress itself changes at the same order in strain: a finite-strain solution with the same stiffnesses gives a fall of 1.6 %, and third-order elastic constants, which are not included, enter at this order too.
- An assumed electric field of 1 MV/cm along $+n$, with rough piezoelectric constants $e_{31}=-0.4$, $e_{33}=0.7$ and $e_{15}=-0.3$ C/m$^2$, raises the shear by 1.7 %. The piezoelectric stress is linear in the field, so the opposite field lowers it by the same amount. This field only sets a scale: across 50 nm it would drop 5 V, more than the gap of about 3.2 eV. With these constants the film's piezoelectric polarization along $n$ is about $-0.0023$ C/m$^2$; for a relative permittivity of 10 the unscreened field is near 0.26 MV/cm and the shift about 0.4 %.
- Heating by 800 K, with rough expansion coefficients $5.6\times10^{-6}$ and $3.2\times10^{-6}$ K$^{-1}$ along $a$ and $c$, reduces $c/a$ to 1.623. This raises the Schmid factor itself by 0.17 %. The thermal change of the misfit is not included.

The rough input constants matter more than any of these corrections. For example, GaN stiffnesses $C_{11}=370$, $C_{12}=145$, $C_{13}=110$, $C_{33}=390$ and $C_{44}=90$ GPa, with the InN values unchanged, give a shear of 0.505 GPa, about 5 % lower. The third digit of 0.530 GPa therefore belongs to the chosen constants, not to real films in general.

## Variation 2: the limit of coherency

**Work done by the stress.** Let an existing threading dislocation glide on a basal plane and leave a misfit dislocation along the line where that plane meets the interface. This line is parallel to $e_1$. In the basal plane, the direction perpendicular to the line is $p$, and $p\cdot n=\sin\theta$. The strip of slip plane inside a film of thickness $h$ therefore has width $h/\sin\theta$. Per unit length of misfit line the stress does the work

$$\frac{|\tau|bh}{\sin\theta}=wh,\qquad
w=\frac{0.530\times0.3189}{0.9663}=0.175\ \text{GPa nm}.$$

Substituting $|\tau|=|\sigma_2|\sin\theta\cos\theta\cos30^\circ$ shows that $w=|\sigma_2|\,b\cos\theta\cos30^\circ=|\sigma_2||b\cdot e_2|$. The work is the film stress times the in-plane misfit that the dislocation removes.

**Cost of the line.** In isotropic elasticity the screw and edge parts of a line whose Burgers vector makes the angle $\beta$ with it add to

$$E=K\ln\frac{\kappa h}{b},\qquad
K=\frac{Gb^2}{4\pi}\left[\cos^2\beta+\frac{\sin^2\beta}{1-\nu}\right]
=\frac{Gb^2(1-\nu\cos^2\beta)}{4\pi(1-\nu)} .$$

The number $\kappa$ represents the dislocation core, which elasticity does not describe. The active slip directions make $60^\circ$ with $e_1$. With $G=C_{44}$ and an assumed $\nu=0.20$,

$$K=\frac{101.6\times0.3189^2\times0.95}{4\pi\times0.80}=0.976\ \text{GPa nm}^2 .$$

**Critical thickness.** Equating work and cost gives

$$h_c=\frac Kw\ln\frac{\kappa h_c}{b},\qquad \frac Kw=5.58\ \text{nm}.$$

The larger root is the physical one; the smaller lies at or below atomic thickness, where the line energy has no meaning. The result is $h_c=24$ nm for $\kappa=1$ and 34 nm for $\kappa=4$. The core uncertainty thus outweighs the percent-level corrections to the shear. The isotropic line energy is a further approximation. With the full hexagonal stiffnesses $K$ is about 1.19 GPa nm$^2$, 21 % larger, and the two thicknesses become 31 and 43 nm. The balance also omits the surface step left by the glide, of height $|b\cdot n|=0.267$ nm. An assumed step-face energy of 1 to 2 J/m$^2$ raises the isotropic values to 26 to 28 nm for $\kappa=1$ and 36 to 37 nm for $\kappa=4$.

For a 50 nm film the line tension acts as a back stress

$$\tau_{\rm line}=\frac{K\sin\theta}{bh}\ln\frac{\kappa h}{b},$$

equal to 0.30 GPa for $\kappa=1$ and 0.38 GPa for $\kappa=4$. The driving shear of 0.53 GPa exceeds both, so in this model the coherent film is not in equilibrium. The surplus is 0.15 to 0.23 GPa; the hexagonal line energy lowers it to between 0.07 and 0.17 GPa.

**Comparison with real layers.** InGaN layers with several percent indium and tens of nanometres thickness are used in light emitters on semipolar GaN, so the example lies in a practical range. The estimate assumes that threading dislocations with segments lying in basal planes are present, and that these segments glide without friction. Real layers can break both assumptions. A lattice friction stress above this surplus would stop basal slip in the 50 nm film although it is beyond $h_c$; a shortage of mobile dislocations would also delay relaxation. Neither effect is computed here. The range 24 to 34 nm, or 31 to 43 nm with the hexagonal line energy, is therefore an equilibrium estimate for this composition and slip system, not a prediction of the thickness at which relaxation is first observed.

**The two special orientations.** Hold $\sigma_2$ fixed and vary the tilt. As $\theta\to90^\circ$, $w\propto\cos\theta$ vanishes and $h_c$ for basal slip grows without limit. As $\theta\to0$, $w$ stays finite although $\tau$ vanishes, because the strip width $h/\sin\theta$ diverges. The energy balance is then misleading: any finite friction stress exceeds $|\tau|$ at small enough tilt and stops the glide. At $\theta=0$ no basal plane connects the surface with the interface. Coherency in either limit is protected against basal slip, but other slip systems may still end it.

The main values are collected in the numerical output below.

## Table of computed values

```
c/a: 1.626
tan(theta): 3.7551
theta, normal to c axis: 75.09 deg
sin(theta)cos(theta): 0.2487
slip angles phi: 90.0, 30.0, 30.0 deg
three Schmid factors: 0.0000, 0.2154, 0.2154
largest Schmid factor: 0.2154
formula 6r/(16r^2+3): 0.2154
largest for any basal direction: 0.2487
factor at c/a = 1.600: 0.2184
factor at ideal c/a: 0.2146
In fraction: 0.06
film thickness: 50 nm
GaN a, c: 0.3189, 0.5185 nm
InN a, c: 0.3545, 0.5703 nm
relaxed film a, c: 0.32104, 0.52164 nm
mismatch strain along a: -0.665 %
mismatch strain along c: -0.595 %
film C11, C12, C13: 380.0, 143.2, 105.2 GPa
film C33, C44: 387.6, 101.6 GPa
stress s1 along a: -2.563 GPa
stress s2 along projected c: -2.461 GPa
mean film stress: -2.512 GPa
basal shear, equibiaxial model: 0.5409 GPa
basal shear, actual s1 and s2: 0.5300 GPa
change from unequal stresses: -2.02 %
basal-plane tilt in film: 0.189 deg
shear change from lattice distortion: -0.90 %
piezo e31, e33, e15: -0.4, 0.7, -0.3 C/m^2
assumed field along normal: 1.0 MV/cm
shear change from that field: 1.68 %
expansion a, c: 5.6e-06, 3.2e-06 1/K
heating: 800 K
c/a after heating: 1.6229
factor change from heating: 0.17 %
Burgers vector length: 0.3189 nm
Poisson ratio in line energy: 0.20
line-energy prefactor K: 0.976 GPa nm^2
slip work per thickness: 0.1749 GPa nm
critical thickness, k=1: 24.2 nm
critical thickness, k=4: 33.8 nm
line back stress at film thickness, k=1: 0.299 GPa
line back stress at film thickness, k=4: 0.381 GPa
```
